**Transmission zero of a chain with one side-coupled orbital**

The program tests $T(E)=w^2(E-\varepsilon_d)^2/[w^2(E-\varepsilon_d)^2+V^4]$ for a chain of hopping $-t$ with an orbital of bare energy $\varepsilon_d$ coupled by $V$ to one site; $w=2t\sin k$ is $\hbar$ times the velocity divided by the period. A matrix Green-function solver, which does not use this formula, is asserted to agree with it across the band and to give zero transmission at $\varepsilon_d$ for twelve combinations of level and coupling. The program also asserts the node on the contact site, the weight on the defect, the approximate width of the dip, and the absence of an interior zero on a grid of energies for one level below the band. A wave packet evolved on a long finite chain with two hard ends transmits 0.097231, equal to the packet-averaged formula to the digits printed. Further assertions cover the shift of the zero by a closed subband and by a second contact site, the total transmission of 1 for two equal open modes, the effect of dephasing, and the low-temperature law. For the ribbon parameters, the single-mode chain has a dip 38 meV wide and, with the chemical potential at the zero, a conductance of 0.087 µS at 4 K and 43 µS at 300 K. Including the closed second subband shifts the zero by −13.9 meV; with the chemical potential still at $\varepsilon_d$, the 4 K conductance of this two-mode model is about 29 µS. The estimated charging energy is about ten times the width, so the conductances are one-electron illustrations.

## Numerical check

```python
"""
Result under test: a perfect one-mode chain (hopping -t) with one orbital of
bare energy e_d coupled by V to a single site transmits
    T(E) = w^2 (E-e_d)^2 / (w^2 (E-e_d)^2 + V^4),   w = 2 t sin k,
so T(e_d) = 0 whenever e_d lies inside the band.
Energies are in eV from the bottom of the lowest subband; w = hbar*velocity/period.
The matrix solver and the wave packet below do not use this formula.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar

# Rough typical ribbon values and chosen defect parameters
mass_ratio, period_nm, width_nm = 0.5, 0.32, 3.0
level, V = 0.10, 0.10
mass = mass_ratio * const.m_e
t = const.hbar**2 / (2 * mass * (period_nm * 1e-9)**2) / const.e
k_B = const.k / const.e
SITES = 5          # explicit chain sites per mode; the middle one is site 0
MID = SITES // 2


def speed(E):
    """w(E) for a band running from 0 to 4t."""
    return np.sqrt(E * (4 * t - E))


def formula(E, e_d=level, v=V):
    a = (speed(E) * (E - e_d))**2
    return a / (a + v**4)


def lead_self_energy(E, bottom):
    z = (E - bottom - 2 * t) / (2 * t)
    if abs(z) < 1:
        return t * (z - 1j * np.sqrt(1 - z * z))
    return complex(t * (z - np.sign(z) * np.sqrt(z * z - 1)))


def solve(E, bottoms=(0.0,), e_d=level, couplings=((0, 0, V),), loss=0.0):
    """Green-function solution. couplings: (mode, site, strength).
    Returns left-to-right transmission, all contact-to-contact rates, G."""
    n = SITES * len(bottoms) + 1
    H = np.zeros((n, n), complex)
    sigma = np.zeros(n, complex)
    for m, bottom in enumerate(bottoms):
        for s in range(SITES):
            i = m * SITES + s
            H[i, i] = bottom + 2 * t
            if s < SITES - 1:
                H[i, i + 1] = H[i + 1, i] = -t
        sigma[m * SITES] = lead_self_energy(E, bottom)
        sigma[m * SITES + SITES - 1] = lead_self_energy(E, bottom)
    H[-1, -1] = e_d
    for m, s, v in couplings:
        i = m * SITES + MID + s
        H[i, -1] = H[-1, i] = v
    sigma[-1] = -0.5j * loss
    G = np.linalg.inv(E * np.eye(n) - H - np.diag(sigma))
    gamma = -2 * sigma.imag
    rates = gamma[:, None] * np.abs(G)**2 * gamma[None, :]
    left = [m * SITES for m in range(len(bottoms))]
    right = [i + SITES - 1 for i in left]
    return rates[np.ix_(right, left)].sum(), rates, G


def find_zero(function, low, high):
    grid = np.linspace(low, high, 201)
    j = int(np.argmin([function(E) for E in grid]))
    assert 0 < j < 200
    best = minimize_scalar(function, bounds=(grid[j - 1], grid[j + 1]),
                           method="bounded", options={"xatol": 1e-11})
    assert best.fun < 1e-9
    return best.x


# Transmission formula over the band, and the zero for many levels and couplings
for E in np.linspace(0.005, 4 * t - 0.005, 60):
    assert abs(solve(E)[0] - formula(E)) < 1e-10
for e_d in (0.02, 0.10, 1.0, 2.5):
    for v in (0.01, 0.1, 0.5):
        assert solve(e_d, e_d=e_d, couplings=((0, 0, v),))[0] < 1e-20
# Level below the band: no zero inside the band
outside = min(solve(E, e_d=-0.1)[0] for E in np.linspace(0.01, 4 * t - 0.01, 400))
assert outside > 0.5

# Node on site 0 and weight on the defect, per unit incident amplitude
w = speed(level)
T_zero, _, G = solve(level)
site_amplitude = w * abs(G[MID, 0])
defect_weight = (w * abs(G[-1, 0]))**2
assert site_amplitude < 1e-10
assert abs(defect_weight / (w / V)**2 - 1) < 1e-9

# Width of the dip from the solver against the slowly-varying-w estimate
half = V**2 / w
lower = brentq(lambda E: solve(E)[0] - 0.5, level - 2 * half, level)
upper = brentq(lambda E: solve(E)[0] - 0.5, level, level + 2 * half)
assert abs((upper - lower) / (2 * half) - 1) < 0.05

# Wave packet on a long finite chain with two hard ends, by full diagonalization
L, start, spread = 600, -300, 40.0
sites = np.arange(-L, L + 1)
N = len(sites)
H = np.zeros((N + 1, N + 1))
H[np.arange(N), np.arange(N)] = 2 * t
H[np.arange(N - 1), np.arange(1, N)] = -t
H[np.arange(1, N), np.arange(N - 1)] = -t
H[N, N] = level
H[L, N] = H[N, L] = V
k0 = np.arccos(1 - level / (2 * t))
psi = np.zeros(N + 1, complex)
psi[:N] = np.exp(-(sites - start)**2 / (4 * spread**2) + 1j * k0 * sites)
psi /= np.linalg.norm(psi)
values, vectors = eigh(H)
duration = -2 * start / w          # in hbar/eV
psi = vectors @ (np.exp(-1j * values * duration) * (vectors.T @ psi))
packet_T = np.sum(np.abs(psi[L + 1:N])**2)
k = np.linspace(k0 - 0.12, k0 + 0.12, 8001)
weight = np.exp(-2 * spread**2 * (k - k0)**2)
packet_formula = (trapezoid(weight * formula(2 * t * (1 - np.cos(k))), k)
                  / trapezoid(weight, k))
assert abs(packet_T - packet_formula) < 1e-4

# Closed second subband of a hard-wall ribbon, coupled equally to the defect
ground = (const.hbar * np.pi / (width_nm * 1e-9))**2 / (2 * mass) / const.e
gap = 3 * ground
assert gap > level
closed_g = lambda E: -1 / np.sqrt((gap - E) * (4 * t + gap - E))
zero_closed = brentq(lambda E: E - level - V**2 * closed_g(E), 0.02, level)
found = find_zero(lambda E: solve(E, (0.0, gap),
                  couplings=((0, 0, V), (1, 0, V)))[0], 0.06, 0.12)
assert abs(found - zero_closed) < 1e-6

# Second contact site
V_next = 0.2 * V
zero_contact = level + V * V_next / t
found = find_zero(lambda E: solve(E, couplings=((0, 0, V), (0, 1, V_next)))[0],
                  0.08, 0.13)
assert abs(found - zero_contact) < 1e-6

# Two equal open modes (valleys) sharing one defect
T_valleys = solve(level, (0.0, 0.0), couplings=((0, 0, V), (1, 0, V)))[0]
assert abs(T_valleys - 1) < 1e-9

# Dephasing on the orbital: a probe that returns every absorbed electron
loss = 0.002
T_coherent, rates, _ = solve(level, loss=loss)
to_probe, to_right, to_left = rates[-1, 0], rates[SITES - 1, -1], rates[0, -1]
T_total = T_coherent + to_probe * to_right / (to_right + to_left)
s = loss / (loss + 2 * half)
assert abs(T_coherent - s**2) < 1e-10 and abs(T_total - s) < 1e-10


def thermal(temperature, perfect=False):
    """Average of T(E) with -df/dE, chemical potential at the level."""
    kT = k_B * temperature
    E = np.linspace(max(0.0, level - 40 * kT), min(4 * t, level + 40 * kT), 200001)
    kernel = 1 / (4 * kT * np.cosh((E - level) / (2 * kT))**2)
    return trapezoid(kernel * (1.0 if perfect else formula(E)), E)


cold, warm, warm_perfect = thermal(4), thermal(300), thermal(300, True)
cold_law = np.pi**2 / 3 * (k_B * 4 / half)**2
assert abs(cold / cold_law - 1) < 0.03

bias = 0.05
window = np.linspace(level - bias / 2, level + bias / 2, 20001)
T_bias = trapezoid(formula(window), window) / bias
parabolic_w = 2 * np.sqrt(t * level)
kappa, radius_nm = 4.0, 1.0
charging = const.e / (4 * np.pi * const.epsilon_0 * kappa * radius_nm * 1e-9)
G0 = 2 * const.e**2 / const.h * 1e6

print(f"Effective mass (rough): {mass_ratio} electron masses")
print(f"Chain period (rough): {period_nm} nm; ribbon width: {width_nm} nm")
print(f"Hopping t: {t:.4f} eV; band width 4t: {4*t:.4f} eV")
print(f"Defect level above band bottom: {level:.3f} eV; coupling V: {V:.3f} eV")
print(f"k times period at the level: {k0:.4f} rad")
print(f"w at the level: {w:.4f} eV")
print(f"Velocity at the level: {w*const.e*period_nm*1e-9/const.hbar:.3e} m/s")
for offset in (-0.05, -0.02, -0.005, 0.005, 0.02, 0.05):
    print(f"Solver T at level {offset*1e3:+.0f} meV: {solve(level+offset)[0]:.4f}")
print(f"Solver T at the level (rounding only): {T_zero:.1e}")
print(f"Site-0 amplitude at the level (rounding only): {site_amplitude:.1e}")
print(f"Defect weight / incident weight per site: {defect_weight:.2f}")
print(f"Half width V^2/w: {half*1e3:.2f} meV; full: {2*half*1e3:.2f} meV")
print(f"Half-transmission points of the dip, solver: {lower:.4f} and {upper:.4f} eV")
print(f"Full width, solver: {(upper-lower)*1e3:.2f} meV")
print(f"Level at -0.1 eV, outside band: smallest T on grid: {outside:.3f}")
print(f"Packet start: site {start}; position spread: {spread:.0f} sites")
print(f"Packet transmitted, time evolution: {packet_T:.6f}")
print(f"Packet transmitted, averaged formula: {packet_formula:.6f}")
print(f"Conductance quantum 2e^2/h: {G0:.3f} uS")
print(f"kT at 4 K: {k_B*4e3:.3f} meV; at 300 K: {k_B*3e5:.2f} meV")
print(f"Thermal mean T at 4 K: {cold:.3e}; low-temperature law: {cold_law:.3e}")
print(f"Conductance at 4 K: {G0*cold:.4f} uS")
print(f"Thermal mean T at 300 K: {warm:.4f}; without defect: {warm_perfect:.4f}")
print(f"Conductance at 300 K: {G0*warm:.2f} uS; no defect: {G0*warm_perfect:.2f} uS")
print(f"Mean T over a {bias*1e3:.0f} mV bias window at 0 K: {T_bias:.4f}")
print(f"Second subband bottom above first: {gap:.4f} eV")
print(f"Zero with closed subband: {zero_closed:.5f} eV")
print(f"Shift by closed subband: {(zero_closed-level)*1e3:.2f} meV")
print(f"Second contact coupling: {V_next:.3f} eV")
print(f"Shift by second contact: {(zero_contact-level)*1e3:.2f} meV")
print(f"Total T at the level, two equal valleys: {T_valleys:.4f}")
print(f"Assumed dephasing width: {loss*1e3:.1f} meV")
print(f"With dephasing, coherent T: {T_coherent:.5f}; total T: {T_total:.5f}")
print(f"Parabolic-band w: {parabolic_w:.4f} eV; excess: {100*(parabolic_w/w-1):.2f} %")
print(f"Charging estimate inputs: permittivity {kappa}, radius {radius_nm} nm")
print(f"Charging energy: {charging:.3f} eV; over full width: {charging/(2*half):.1f}")
print("ALL CHECKS PASSED")
```

It prints:

```
Effective mass (rough): 0.5 electron masses
Chain period (rough): 0.32 nm; ribbon width: 3.0 nm
Hopping t: 0.7441 eV; band width 4t: 2.9765 eV
Defect level above band bottom: 0.100 eV; coupling V: 0.100 eV
k times period at the level: 0.3687 rad
w at the level: 0.5363 eV
Velocity at the level: 2.607e+05 m/s
Solver T at level -50 meV: 0.7853
Solver T at level -20 meV: 0.4810
Solver T at level -5 meV: 0.0641
Solver T at level +5 meV: 0.0701
Solver T at level +20 meV: 0.5783
Solver T at level +50 meV: 0.9138
Solver T at the level (rounding only): 2.5e-32
Site-0 amplitude at the level (rounding only): 1.7e-16
Defect weight / incident weight per site: 28.77
Half width V^2/w: 18.65 meV; full: 37.29 meV
Half-transmission points of the dip, solver: 0.0791 and 0.1173 eV
Full width, solver: 38.16 meV
Level at -0.1 eV, outside band: smallest T on grid: 0.782
Packet start: site -300; position spread: 40 sites
Packet transmitted, time evolution: 0.097231
Packet transmitted, averaged formula: 0.097231
Conductance quantum 2e^2/h: 77.481 uS
kT at 4 K: 0.345 meV; at 300 K: 25.85 meV
Thermal mean T at 4 K: 1.119e-03; low-temperature law: 1.124e-03
Conductance at 4 K: 0.0867 uS
Thermal mean T at 300 K: 0.5598; without defect: 0.9795
Conductance at 300 K: 43.37 uS; no defect: 75.89 uS
Mean T over a 50 mV bias window at 0 K: 0.3040
Second subband bottom above first: 0.2507 eV
Zero with closed subband: 0.08609 eV
Shift by closed subband: -13.91 meV
Second contact coupling: 0.020 eV
Shift by second contact: 2.69 meV
Total T at the level, two equal valleys: 1.0000
Assumed dephasing width: 2.0 meV
With dephasing, coherent T: 0.00259; total T: 0.05090
Parabolic-band w: 0.5456 eV; excess: 1.72 %
Charging estimate inputs: permittivity 4.0, radius 1.0 nm
Charging energy: 0.360 eV; over full width: 9.7
ALL CHECKS PASSED
```
